A molecule with fixed nuclei holds $N$ electrons. Its electrons are shared out among the atoms by a population scheme, and $N_A(M)$ denotes the population of atom $A$ in the ground state with $M$ electrons. The condensed Fukui functions are the finite differences

$$f_A^+=N_A(N+1)-N_A(N),\qquad f_A^-=N_A(N)-N_A(N-1),$$

with the average $f_A^0=\tfrac12(f_A^++f_A^-)$. The first describes electron gain, the second electron loss. Populations count electrons. Since the atomic charge is $q_A=Z_A-N_A$ in units of the elementary charge, $f_A^+=q_A(N)-q_A(N+1)$, with the order of the charges reversed. All orbitals are taken real.

## (a) Finite difference or derivative?

**Problem.** A Fukui function is also defined as a derivative of the density with respect to electron number. Under what conditions does the finite difference equal that derivative?

**Solution.** At zero temperature, a system with mean electron number $N+\delta$, $0<\delta<1$, is a mixture of integer-$M$ ground states with probabilities $p_M$. These minimize $\sum_M p_ME_M$ at fixed $\sum_M p_M M=N+\delta$.

Let $L(M)$ be the straight line through $E_N$ and $E_{N+1}$. If the ground-state energies are strictly convex in $M$, then $E_M>L(M)$ for every other integer $M$. Because $L$ is linear,

$$\sum_M p_ME_M\ \ge\ \sum_M p_ML(M)=L(N+\delta),$$

and equality requires that only $M=N$ and $M=N+1$ occur. The constraint then gives $p_{N+1}=\delta$ and $p_N=1-\delta$. Assume also that each of the two ground states is unique apart from its spin direction, which does not affect the spin-summed density matrix. Otherwise the populations may depend on which degenerate state is chosen. The density matrix is then

$$D_{N+\delta}=(1-\delta)D_N+\delta D_{N+1}.$$

If the rule that turns $D$ into populations is linear and does not itself change with $\delta$,

$$N_A(N+\delta)=N_A(N)+\delta\,f_A^+ .$$

The slope on the electron-rich side of $N$ is therefore $f_A^+$. The same argument between $N-1$ and $N$ gives $f_A^-$ as the slope on the other side. The two generally differ, so the derivative at integer $N$ is one-sided.

This holds for exact ground states of a given Hamiltonian. Approximate density functionals need not give straight lines between integers. For them the finite difference is adopted as the definition.

## (b) The sum over atoms

**Problem.** Write the populations in a form that covers several schemes, and find the sum of each Fukui function over the atoms.

**Solution.** In a basis with overlap matrix $S$, let $D$ be the spin-summed density matrix, so that $\mathrm{Tr}(DS)$ is the number of electrons. Give each atom a symmetric weight matrix $W_A$ and set

$$N_A=\mathrm{Tr}(DW_A),\qquad \sum_AW_A=S .$$

The second equation says that the partition is complete. Let $\Pi_A$ select the basis functions centred on $A$. Three schemes have this form:

- Mulliken: $W_A=\tfrac12(\Pi_AS+S\Pi_A)$.
- Löwdin: $W_A=S^{1/2}\Pi_AS^{1/2}$.
- Hirshfeld: $(W_A)_{\mu\nu}=\int w_A\chi_\mu\chi_\nu\,d^3r$, where $w_A(\mathbf r)$ is the free-atom density of $A$ divided by the sum of all free-atom densities.

The first two are complete because $\sum_A\Pi_A=1$, the third because $\sum_Aw_A=1$. It follows that

$$\sum_AN_A(M)=\mathrm{Tr}(D_MS)=M,$$

and hence

$$\sum_Af_A^+=(N+1)-N=1,\qquad \sum_Af_A^-=N-(N-1)=1 .$$

Their average gives $\sum_Af_A^0=1$. The proof uses completeness at each electron number and nothing else, so the weights may even differ between the two charge states. It fails if populations do not add up to $M$, for example through an inaccurate integration grid.

The rule restricts the total, not the sign of each term. If one atom has $f_A^+<0$, the others must together have more than 1.

## (c) Where can a minus sign enter?

**Problem.** Separate the contribution of the lowest unoccupied orbital of the $N$-electron system from the relaxation that accompanies its filling. What must happen for $f_A^+$ to be negative?

**Solution.** Let $c$ be the coefficient vector of the lowest unoccupied orbital (LUMO) of the $N$-electron system, normalized by $c^TSc=1$. Define the remainder $R$ by

$$D_{N+1}-D_N=cc^T+R .$$

The remainder contains the response of the other electrons and also any change in the orbital that the added electron itself occupies. Both are called relaxation here. With weights that do not change with charge,

$$f_A^+=F_A+R_A,\qquad F_A=c^TW_Ac,\qquad R_A=\mathrm{Tr}(RW_A).$$

Completeness gives $\sum_AF_A=c^TSc=1$. Taking the trace of the defining equation with $S$ gives $1=1+\mathrm{Tr}(RS)$, so $\sum_AR_A=0$. Relaxation moves population between atoms without changing the total.

If $f_A^+<0$, there are two cases:

1. $F_A<0$: the scheme assigns a negative population to a single occupied orbital.
2. $F_A\ge0$ and $R_A<-F_A$: relaxation removes more population from $A$ than the unrelaxed frontier orbital brings.

The split depends on the choice of $c$, whereas $f_A^+$ does not.

If the weights change from $W_A$ to $W_A'$ on charging, adding and subtracting $\mathrm{Tr}(D_{N+1}W_A)$ gives

$$f_A^+=\mathrm{Tr}[(D_{N+1}-D_N)W_A]+\mathrm{Tr}[D_{N+1}(W_A'-W_A)].$$

The last term is a third possible source of a minus sign. It sums to zero over the atoms, because both sets of weights add up to $S$. The three schemes above, used with one fixed set of free-atom densities, do not have it.

## (d) Which schemes allow a negative orbital population?

**Problem.** Determine the sign of $F_A$ in the three schemes and, where it can be negative, its lowest possible value.

**Solution.** For the Löwdin scheme $F_A=|\Pi_AS^{1/2}c|^2\ge0$. For the Hirshfeld scheme $F_A=\int w_A|\phi|^2d^3r\ge0$, where $\phi$ is the orbital. Case 1 is excluded for both.

For the Mulliken scheme, order the basis into functions on $A$ and functions on all other atoms, labelled $B$:

$$W_A=\begin{pmatrix}S_{AA}&\tfrac12S_{AB}\\ \tfrac12S_{BA}&0\end{pmatrix}.$$

Orthonormalize the functions within each block separately. This does not mix the blocks, and it turns $S_{AA}$ and $S_{BB}$ into unit matrices and $S_{AB}$ into some matrix $M$. A singular-value decomposition of $M$ then rotates each block so that every function on one side overlaps with at most one function on the other, with overlap $\sigma$. Each such pair gives

$$W=\begin{pmatrix}1&\sigma/2\\ \sigma/2&0\end{pmatrix},\qquad S=\begin{pmatrix}1&\sigma\\ \sigma&1\end{pmatrix}.$$

The extreme values of $c^TWc$ at $c^TSc=1$ are the roots $\lambda$ of $\det(W-\lambda S)=0$:

$$(1-\lambda)(-\lambda)-\sigma^2(\tfrac12-\lambda)^2=0 .$$

With $u=\lambda-\tfrac12$, the first product is $\lambda^2-\lambda=u^2-\tfrac14$, so $u^2(1-\sigma^2)=\tfrac14$ and

$$\lambda_\pm=\frac12\left[1\pm\frac1{\sqrt{1-\sigma^2}}\right].$$

Functions without a partner give $\lambda=1$ or $0$. The lowest possible population is $\lambda_-$ for the largest $\sigma$, and it is negative whenever $A$ overlaps with any other atom. For small overlap $\lambda_-\approx-\sigma^2/4$. As $\sigma\to1$, when the basis becomes linearly dependent, it diverges. This is a limit on what an orbital could have, not a prediction for a particular LUMO.

## (e) A negative value without relaxation

**Problem.** Two orbitals $A$ and $B$ have energies $\alpha_A>\alpha_B$, coupling $\beta$ and overlap $s>0$. Two independent electrons fill the lower molecular orbital and a third enters the upper one. When is the Mulliken $f_B^+$ negative? Evaluate it for $\alpha_A=-4$ eV, $\alpha_B=-12$ eV, $\beta=-5$ eV, $s=0.5$.

**Solution.** The electrons are independent, so the lower orbital does not change and $R=0$. Let the upper orbital have coefficients $(a,b)$, energy $E$ and ratio $r=b/a$. The second row of the eigenvalue equation is

$$(\beta-sE)a+(\alpha_B-E)b=0\quad\Rightarrow\quad r=\frac{\beta-sE}{E-\alpha_B}.$$

The upper energy is at least $\alpha_A$, by the variational principle, so $E-\alpha_B>0$. The population of $B$ is $b^2+sab=a^2r(r+s)$, and normalization requires $a^2(1+r^2+2rs)=1$. Therefore

$$f_B^+=\frac{r(r+s)}{1+r^2+2rs}.$$

The denominator is positive. For the numerator,

$$r+s=\frac{\beta-sE+sE-s\alpha_B}{E-\alpha_B}=\frac{\beta-s\alpha_B}{E-\alpha_B}.$$

If $\beta\ge sE$, then $r\ge0$ and $f_B^+\ge0$. If $\beta<sE$, then $r<0$, and $f_B^+$ is negative precisely when $\beta>s\alpha_B$. The full condition is therefore $s\alpha_B<\beta<sE$.

Since $E$ depends on $\beta$, an explicit form is more useful: $s\alpha_B<\beta<s\alpha_A$. If $\beta<s\alpha_A$, then $\beta<sE$ because $E\ge\alpha_A$. Conversely, suppose $\beta<sE$ but $\beta\ge s\alpha_A$. Then $0<sE-\beta\le s(E-\alpha_A)$, and the secular equation $(E-\alpha_A)(E-\alpha_B)=(sE-\beta)^2$ gives $E-\alpha_B\le s^2(E-\alpha_A)<E-\alpha_A$, which contradicts $\alpha_A>\alpha_B$.

For the numbers given, the secular equation $(\alpha_A-E)(\alpha_B-E)=(\beta-sE)^2$ reads

$$E^2+16E+48=25+5E+0.25E^2,$$

or $0.75E^2+11E+23=0$. Its upper root is $E=-2.526$ eV. Then $sE=-1.263$ eV and $s\alpha_B=-6$ eV, so $\beta=-5$ eV lies in the negative range. Further,

$$r=\frac{-5+1.263}{-2.526+12}=-0.394,$$

$$f_B^+=\frac{(-0.394)(0.106)}{0.761}=-0.055 .$$

The sum rule gives $f_A^+=1.055$. The limit from part (d) is $-0.077$, so this orbital stays above it.

The example is not an ordinary bonding and antibonding pair. The Mulliken populations of one basis function, summed over both orbitals, equal 1. If $B$ has a negative population in the upper orbital, it has more than 1 in the lower one, where $A$ must then be negative. The coefficients of the lower orbital therefore also have opposite signs. The model shows what the partition can do, not what a typical bond does.

The two terms of the population show the cause. The net part $b^2$ is $+0.204$, while half of the antibonding overlap population, $sab$, is $-0.259$. Mulliken's equal division charges $B$ with more overlap depletion than it has net population. At $s=0$ the result becomes $r^2/(1+r^2)\ge0$. In this model the minus sign therefore comes from the partition; a Löwdin population of the same orbital cannot be negative.

## (f) A negative value with orthogonal orbitals

**Problem.** Two electrons form a bond between orthogonal sites $A$ and $B$ of equal energy, with hopping amplitude $t>0$. Every pair of electrons on the bond repels with the same energy $U$, whether on one site or on two. A third site $C$, without hopping to the bond, has level $\varepsilon_C$ and double-occupation energy $U_C$. An electron on $C$ repels one on $A$ by $V_{AC}$ and one on $B$ by $V_{BC}$. Find $f^+$ if the third electron settles on $C$.

**Solution.** With $C$ empty, symmetry gives populations $(1,1,0)$. With two electrons on the bond their mutual repulsion is the constant $U$, so it cannot shift them. One electron on $C$ makes the site energies $V_{AC}$ and $V_{BC}$. Each bond electron then occupies the lower eigenstate of

$$h=\begin{pmatrix}V_{AC}&-t\\-t&V_{BC}\end{pmatrix},\qquad e=\frac{V_{AC}+V_{BC}}2-\frac12\sqrt{d^2+4t^2},$$

where $d=V_{AC}-V_{BC}$. The probability of finding that electron on $A$ is the derivative of $e$ with respect to the site energy of $A$:

$$\frac{\partial e}{\partial V_{AC}}=\frac12-\frac{d}{2\sqrt{d^2+4t^2}} .$$

Two electrons give $N_A=1-x$ and $N_B=1+x$, with $x=d/\sqrt{d^2+4t^2}$. Subtracting $(1,1,0)$,

$$(f_A^+,f_B^+,f_C^+)=(-x,\,x,\,1).$$

The added electron has no amplitude on $A$, and the weights are projectors, which are never negative. For $d>0$ the minus sign on $A$ is pure relaxation: the new electron pushes the bonding pair towards $B$. At $d=0$ the effect vanishes, and for $d<0$ the negative site is $B$. A stiff bond, $2t\gg|d|$, gives $x\approx d/2t$. For $d\gg2t$, $x$ approaches 1, as long as the same site occupations remain lowest in energy. Unequal repulsions on the bond would change the formula for $x$.

Take $t=2.5$, $U=6$, $U_C=9$, $\varepsilon_C=1$, $V_{AC}=5$ and $V_{BC}=3$, all in eV. The assumed occupations must first be checked:

- $N=2$: both electrons on the bond cost $U-2t=1.0$ eV. Moving one to $C$ costs $1+4-2.69=2.3$ eV, and moving both costs $2+9=11$ eV.
- $N=3$: a pair on the bond and one electron on $C$ cost $6+1+8-5.39=9.6$ eV. Three on the bond cost $18-2.5=15.5$ eV, and two on $C$ cost $11+8-3.20=15.8$ eV.

The assumption holds, and

$$x=\frac{2}{\sqrt{4+25}}=0.371,\qquad f^+=(-0.371,\ 0.371,\ 1).$$

Diagonalization in the full space of all occupations confirms these values. A low-temperature mixture with mean electron number 2.3 has the same population slopes, as part (a) requires.

For electron loss, the remaining electron is shared equally, so $f^-=(0.5,0.5,0)$. The average on $A$ is $f_A^0=(-0.371+0.5)/2=0.064$. A positive average can thus hide a negative one-sided value.

## (g) A computed molecule

**Problem.** An isolated TiO$_2$ molecule has Ti–O distances of 1.65 Å and an angle of 110°, both chosen rather than optimized. Use PBE0/def2-SVP populations of the neutral and the anion to find $f^+$, and decide whether either mechanism produces a negative atom.

**Solution.** The anion used is the lowest solution found from two starting orbitals. It lies 0.99 eV below the neutral at the same geometry, so by this energy difference the added electron is bound at this level. The value is not converged in the basis: it becomes about 1.35 eV with def2-TZVP and 1.56 eV with the diffuse def2-SVPD set. The Mulliken populations give

$$f_{\mathrm{Ti}}^+=21.784-20.996=0.788,$$

$$f_{\mathrm O}^+=8.608-8.502=0.106\quad\text{for each oxygen}.$$

The sum is $0.788+2(0.106)=1.000$. The split of part (c) gives, in electrons per atom:

| Scheme | Atom | $F_A$ | $R_A$ | $f_A^+$ |
|---|---|---:|---:|---:|
| Mulliken | Ti | 0.980 | −0.192 | 0.788 |
| Mulliken | O | 0.010 | 0.096 | 0.106 |
| Löwdin | Ti | 0.977 | −0.180 | 0.796 |
| Löwdin | O | 0.012 | 0.090 | 0.102 |
| Hirshfeld | Ti | 0.949 | −0.157 | 0.792 |
| Hirshfeld | O | 0.026 | 0.078 | 0.104 |

No atom is negative. In this basis all three schemes place the LUMO almost entirely on titanium, and relaxation returns between 0.16 and 0.19 electrons to the oxygens. This has the direction expected if the added electron repels the others from titanium, as in part (f), though the calculation does not isolate that cause. On oxygen both terms are positive in this basis. On titanium the loss is far too small to cancel the frontier term.

With def2-SVP, most of the oxygen value is relaxation in all three schemes. The frontier orbital alone would assign each oxygen 0.01 to 0.03 electrons instead of about 0.10. This balance depends on the basis: with def2-SVPD the Löwdin oxygen value has $F_A\approx0.09$ and $R_A\approx0.08$, while the Hirshfeld split stays near $0.03$ and $0.07$.

The Mulliken limit of part (d) is about $-1.28$ electrons for each atom, because the largest $\sigma$ is 0.96. The limit grows with the basis, to about $-4.6$ for titanium with def2-TZVP and $-10$ with def2-SVPD. With def2-SVP the actual frontier populations are all positive. With def2-SVPD the Mulliken frontier population of each oxygen is about $-0.07$, an instance of case 1, although relaxation keeps $f_{\mathrm O}^+$ positive at about $0.05$. A large negative limit shows that the scheme offers little protection, not that a negative value will occur.

The neutral titanium population differs by 0.5 electrons between the Mulliken and Löwdin schemes, yet $f_{\mathrm{Ti}}^+$ varies by only 0.008 across all three. This close agreement is particular to def2-SVP. The Mulliken, Löwdin and Hirshfeld values of $f_{\mathrm{Ti}}^+$ are about 0.68, 0.78 and 0.79 with def2-TZVP, and 0.90, 0.67 and 0.80 with def2-SVPD. Only the Hirshfeld value is stable, within about 0.01; the two basis-function schemes shift by up to about 0.1. No atom has a negative $f_A^+$ in any of these cases. Agreement between schemes does not measure the error of the electronic-structure method. The basis has no diffuse functions, the geometry is not relaxed, and multireference character is not treated explicitly.

The same table helps to examine a negative atom in another molecule. A negative $F_A$ requires weights that allow negative orbital populations. A non-negative $F_A$ outweighed by $R_A$ means that the atom's assigned population falls through relaxation while the molecule gains an electron. In the Mulliken scheme, however, $R_A$ is formed with the same weights as $F_A$, so it too depends on the partition, and comparing the two sizes does not settle the cause. A negative Mulliken value should therefore be compared with the Löwdin and Hirshfeld values, for which a negative $f_A^+$ requires relaxation. The full def2-SVP values are in the numerical output.

## Values computed for the example and the checks

```
Model 1: overlapping orbitals A, B
alpha_A, alpha_B, beta: -4.00, -12.00, -5.00 eV
overlap s: 0.50 (dimensionless)
orbital energies: -12.1407, -2.5259 eV
threshold s*alpha_B: -6.00 eV
Mulliken populations A, B at N=2: -0.1094, 2.1094 electrons
Mulliken populations A, B at N=3: 0.9453, 2.0547 electrons
f+ on A, B: 1.0547, -0.0547 electrons
lowest possible Mulliken orbital population: -0.0774 electrons
Model 2: bond A-B beside acceptor C
hopping t, U on bond, U on C, level of C: 2.50, 6.00, 9.00, 1.00 eV
V_AC, V_BC, bias d: 5.00, 3.00, 2.00 eV
populations A, B, C at N=1: 0.5000, 0.5000, 0.0000 electrons
populations A, B, C at N=2: 1.0000, 1.0000, 0.0000 electrons
populations A, B, C at N=3: 0.6286, 1.3714, 1.0000 electrons
f+ on A, B, C: -0.3714, 0.3714, 1.0000 electrons
f- on A, B, C: 0.5000, 0.5000, 0.0000 electrons
f0 on A, B, C: 0.0643, 0.4357, 0.5000 electrons
slope of populations at mean N=2.3: -0.3714, 0.3714, 1.0000 electrons
TiO2 molecule, PBE0/def2-SVP; atom order Ti, O, O
Ti-O distance: 1.65 angstrom
O-Ti-O angle: 110.0 degrees
vertical electron attachment energy: 0.994 eV
starting virtual orbital (0 = LUMO): 0 (index)
frontier orbital weight in anion alpha space: 0.9706 (dimensionless)
largest overlap singular value: 0.9598, 0.9597, 0.9597 (dimensionless)
lowest possible Mulliken orbital population: -1.2821, -1.2783, -1.2783 electrons
Mulliken populations, neutral: 20.9962, 8.5019, 8.5019 electrons
Mulliken populations, anion: 21.7844, 8.6078, 8.6078 electrons
Mulliken f+: 0.7881, 0.1059, 0.1059 electrons
Mulliken frontier part: 0.9803, 0.0098, 0.0098 electrons
Mulliken relaxation part: -0.1922, 0.0961, 0.0961 electrons
Mulliken sum of f+: 1.00000 electrons
Lowdin populations, neutral: 21.5018, 8.2491, 8.2491 electrons
Lowdin populations, anion: 22.2982, 8.3509, 8.3509 electrons
Lowdin f+: 0.7964, 0.1018, 0.1018 electrons
Lowdin frontier part: 0.9766, 0.0117, 0.0117 electrons
Lowdin relaxation part: -0.1802, 0.0901, 0.0901 electrons
Lowdin sum of f+: 1.00000 electrons
Hirshfeld populations, neutral: 21.0818, 8.4591, 8.4591 electrons
Hirshfeld populations, anion: 21.8738, 8.5631, 8.5631 electrons
Hirshfeld f+: 0.7920, 0.1040, 0.1040 electrons
Hirshfeld frontier part: 0.9486, 0.0257, 0.0257 electrons
Hirshfeld relaxation part: -0.1567, 0.0783, 0.0783 electrons
Hirshfeld sum of f+: 1.00000 electrons
```
